# Appendix: Electrons inside the depletion layer of a polysilicon gate

## A.1 Conventions and premises

The device is an n-channel MOSFET with a p-type body and an n-type polysilicon gate. Both are treated in one dimension as uniformly doped semiconductors of the same permittivity $\varepsilon$. The body has acceptor density $N_a$ and the gate has active donor density $N_p$, all dopants being ionised. The gate is thick enough to have a neutral interior. The oxide and its two interfaces carry no charge. Carriers obey Boltzmann statistics, holes in the gate are left out, and $V_t = kT/q$ is the thermal voltage, with $q>0$.

The source-to-body bias $V_{SB}\ge 0$ lowers the electron quasi-Fermi level in the body by $qV_{SB}$ relative to that of the holes; both levels are flat across the depletion layer. Threshold is the condition that the electron density at the body surface equals the hole density $p_0$ of the neutral body. With $\phi_F = V_t\ln(p_0/n_i)$, where $n_i$ is the intrinsic density, the band bending in the body at threshold is

$$\psi_T = 2\phi_F + V_{SB}. \tag{A1}$$

Let $\psi_p$ be the potential of the neutral gate interior minus that of the gate surface facing the oxide. Adding the potential drops from gate to body and subtracting $V_{SB}$ gives the threshold voltage relative to the source,

$$V_T = V_{FB} + 2\phi_F + \frac{|Q_s|}{C_{ox}} + \psi_p, \tag{A2}$$

where $Q_s$ is the charge per area in the body, $C_{ox}$ the oxide capacitance per area and $V_{FB}$ the flat-band voltage. The threshold penalty is the last term, $\Delta V_T = \psi_p$. It is the excess over a gate with the same $V_{FB}$ and no internal potential drop.

## A.2 The depletion result

If the body charge at threshold consists of bare acceptors down to a sharp edge, then

$$|Q_B| = \sqrt{2q\varepsilon N_a\psi_T}. \tag{A3}$$

Gauss's law across the charge-free oxide requires an equal positive charge in the gate. If that charge consists of bare donors, it fills a layer of width $W_0 = |Q_B|/(qN_p)$, and the potential across this layer is

$$\psi_0 = \frac{Q_B^2}{2q\varepsilon N_p} = \frac{N_a}{N_p}\,(2\phi_F + V_{SB}). \tag{A4}$$

The oxide thickness does not appear, because the band bending in the body alone fixes the charge.

## A.3 Where the assumption enters

The assumption examined here is the sharp edge of the gate depletion layer: no electrons inside $W_0$, full neutrality outside. It enters between the Gauss balance and (A4), where the gate charge is converted into a potential. The Gauss balance itself does not depend on it.

The body charge (A3) rests on a similar simplification, so it has to be checked before the gate is corrected. Let $\psi$ be the local potential in the body relative to its neutral interior, $u = \psi/V_t$ and $w = \psi_T/V_t$. The hole density is $p_0e^{-u}$ and the electron density is $p_0e^{u-w}$. Neutrality at $u=0$ requires $N_a = p_0(1-e^{-w})$. The charge density $\rho$ therefore satisfies

$$-\frac{\rho}{qp_0} = \left(1-e^{-u}\right) + e^{-w}\left(e^{u}-1\right). \tag{A5}$$

Multiplying Poisson's equation by the potential gradient and integrating from the neutral body to the surface gives

$$\frac{Q_s^2}{2q\varepsilon p_0V_t} = \int_0^{w}\left[\left(1-e^{-u}\right) + e^{-w}\left(e^{u}-1\right)\right]du = w\left(1-e^{-w}\right). \tag{A6}$$

Inserting $p_0(1-e^{-w}) = N_a$ turns this into $Q_s^2 = 2q\varepsilon N_a\psi_T$. The total body charge at threshold, electrons included, thus equals the expression in (A3). The hole tail lowers the integral by $1-e^{-w}$, while the electrons at the surface raise it by $1-e^{-w}-we^{-w}$. The remaining difference is absorbed by the distinction between $p_0$ and $N_a$. Under the stated threshold condition the body side therefore contributes no correction, and the whole correction comes from the gate.

## A.4 The first correction

Let $z$ be the distance from the oxide into the gate, and let $\varphi(z)\ge 0$ be the potential of the gate interior minus the local potential. The electron density is $N_pe^{-\varphi/V_t}$, and Poisson's equation reads

$$\frac{d^2\varphi}{dz^2} = \frac{qN_p}{\varepsilon}\left(1-e^{-\varphi/V_t}\right). \tag{A7}$$

The sharp-edge model replaces the bracket by 1 inside the layer and by 0 outside. Keeping the bracket, multiplying by $d\varphi/dz$ and integrating from the neutral interior, where $\varphi$ and its gradient vanish, yields

$$\frac12\left(\frac{d\varphi}{dz}\right)^2 = \frac{qN_p}{\varepsilon}\left[\varphi - V_t\left(1-e^{-\varphi/V_t}\right)\right]. \tag{A8}$$

At $z=0$ the magnitude of the gradient is $|Q_s|/\varepsilon$ by Gauss's law, and $\varphi=\psi_p$. With the body charge from A.3,

$$\psi_p - V_t\left(1-e^{-\psi_p/V_t}\right) = \psi_0 = \frac{N_a}{N_p}\,(2\phi_F+V_{SB}). \tag{A9}$$

The correction $\delta = \psi_p-\psi_0$ is therefore

$$\delta = V_t\left(1-e^{-\psi_p/V_t}\right), \qquad 0<\delta<V_t. \tag{A10}$$

It is positive, so the sharp-edge formula underestimates the penalty, and by less than one thermal voltage. Equation (A9) can be solved with the principal branch $W$ of the Lambert function:

$$\psi_p = \psi_0 + V_t + V_t\,W\!\left(-e^{-1-\psi_0/V_t}\right). \tag{A11}$$

Since $W(-y) = -y + O(y^2)$ for small $y$, the expansion for $\psi_0\gg V_t$ begins

$$\Delta V_T = \frac{N_a}{N_p}\,(2\phi_F+V_{SB}) + \frac{kT}{q} - \frac{kT}{q}\,e^{-1-\psi_0/V_t} + \dots \tag{A12}$$

The first correction is $kT/q$, independent of both dopings, of the body bias and of the oxide thickness. The full solution (A11) is also independent of oxide thickness, since $C_{ox}$ does not occur in (A9).

### Why the sign is positive

Integrating by parts, with $\varphi$ vanishing in the interior faster than $1/z$, gives

$$\int_0^\infty z\,\frac{d^2\varphi}{dz^2}\,dz = \varphi(0) = \psi_p. \tag{A13}$$

The mean distance of the gate charge from the oxide is consequently $\bar z = \varepsilon\psi_p/|Q_s|$. The sharp-edge layer has $\bar z = W_0/2$. Electrons that enter the layer cancel part of the donor charge there, and the same total charge must then extend deeper into the gate. The mean distance grows by $\varepsilon\delta/|Q_s|$, and the potential drop grows in proportion.

## A.5 Size for an underactivated gate under body bias

The gate has an active doping of 5 × 10¹⁸ cm$^{-3}$, and the body bias is 1 V. The remaining parameters belong to a model device and are assumed: a body doping of 3 × 10¹⁷ cm$^{-3}$, an intrinsic density of 10¹⁰ cm$^{-3}$, a temperature of 300 K and a relative permittivity of 12. The Fermi potential is evaluated with $N_a$ in place of $p_0$; by the neutrality condition in A.3 the two differ by a fraction $e^{-w}$ of $p_0$, which is 1.1 × 10⁻¹⁵ at zero body bias and smaller at positive bias.

These inputs give $V_t =$ 25.9 mV, $2\phi_F =$ 0.890 V and $\psi_T =$ 1.89 V. The table compares the sharp-edge penalty with the solution of (A9), with and without the body bias.

| Quantity | $V_{SB}=0$ | $V_{SB}=$ 1 V |
|---|---|---|
| Sharp-edge penalty $\psi_0$ (mV) | 53.4 | 113 |
| Penalty with electrons $\psi_p$ (mV) | 78.0 | 139 |
| Correction $\delta$ (mV) | 24.6 | 25.7 |
| Ratio $\delta/\psi_0$ (percent) | 46.0 | 22.7 |

Under body bias the correction adds more than a fifth to the sharp-edge penalty. The leading term $kT/q$ accounts for nearly all of it: the next term in (A12) is −0.118 mV.

In terms of distance, the sharp-edge layer is 5.48 nm wide, so its charge lies on average 2.74 nm from the oxide. The electron tail moves this mean outward by 0.622 nm.

## A.6 Consequences

**Body-bias sensitivity.** Differentiating (A9) with respect to $V_{SB}$ gives

$$\frac{d\,\Delta V_T}{dV_{SB}} = \frac{N_a}{N_p}\,\frac{1}{1-e^{-\psi_p/V_t}}. \tag{A14}$$

For $\psi_p\gg V_t$ the slope returns to the sharp-edge value $N_a/N_p$. The correction then acts as an offset and largely cancels from differences between two body biases. In the model device, applying the body bias raises the penalty by 61.1 mV, against 60.0 mV from (A4). The two differ by 1.15 mV, whereas the penalties themselves are corrected by 24.6 mV without and 25.7 mV with the body bias.

**Relative weight.** With $u=\psi_p/V_t$, the ratio of the correction to the sharp-edge penalty is

$$\frac{\delta}{\psi_0} = \frac{1-e^{-u}}{u-1+e^{-u}}. \tag{A15}$$

Its derivative has the sign of $(1+u)e^{-u}-1$, which is negative for $u>0$ because $e^u>1+u$. The ratio therefore falls as the gate bends further. At fixed body doping and bias, higher gate activation reduces the penalty and its correction in absolute terms, but raises the share of the correction. For $\psi_0\ll V_t$, expanding (A9) to second order in $u$ gives $\psi_p\approx\sqrt{2V_t\psi_0}$, so the correction then exceeds the term it corrects.

**Apparent activation.** Suppose the gate doping is inferred from a known penalty by inverting (A4). The inferred value is

$$N_{app} = \frac{N_a\psi_T}{\psi_p} = N_p\,\frac{\psi_0}{\psi_p} < N_p. \tag{A16}$$

For the model device under body bias, this gives 4.08 × 10¹⁸ cm$^{-3}$ instead of 5 × 10¹⁸ cm$^{-3}$. The sharp-edge formula thus makes an underactivated gate look still less activated. Using (A9) instead removes this bias within the premises of A.1: with $\psi_p$ known, the left side of (A9) gives $\psi_0$, and $N_p = N_a\psi_T/\psi_0$.